# Fixing the Charge of a Floating Field Plate in Poisson Solvers

When leakage is negligible, a field plate with no wire attached has a fixed charge and an unknown potential. If a solver is given a guessed potential instead, it solves a different problem. In the gallium nitride (GaN) diode treated below, an error of 1 V in the guess changes the plate charge by about 1 e per nm of device depth, a tenth of the intended charge. Setting the normal field to zero all over the plate is no cure: that makes the total charge zero, but it does not make the metal an equipotential. Searching for the right potential in an outer loop does work, at the price of a full nonlinear solution for each trial.

The setting described here is the floating-conductor condition: one unknown potential and one prescribed total charge, solved together with the Poisson equation.

## What the setting imposes

The algebra is in atomic units, with \(e=1\) and permittivity \(\varepsilon=\varepsilon_r/4\pi\). The same equations hold in volts, nanometres and elementary charges if \(\varepsilon\) is expressed in those units. The device is a two-dimensional cross-section, so charges are per unit depth.

The potential \(\phi\) is minus the conduction-band edge in the semiconductor, continued without a jump into the insulator. Electrons follow Boltzmann statistics with a flat quasi-Fermi level, set by the cathode voltage \(V_K\):

\[
n(\phi)=N_c\,e^{(\phi-V_K)/V_T},\qquad V_T=kT .
\]

Holes are left out. Integrating \(\nabla\cdot(-\varepsilon\nabla\phi)=\rho\) over the box around node \(i\) gives

\[
F_i=\sum_j c_{ij}(\phi_i-\phi_j)+v_i n(\phi_i)-q_i=0 .
\]

Here \(c_{ij}=c_{ji}\ge0\) is permittivity times face length over node distance, \(v_i\) is the semiconductor area in the box, and \(q_i\) is its fixed charge. The electron term is positive because negative charge has been moved to the left side. Outer edges carry no flux, and at least one contact has a fixed potential.

Every plate node \(p\in P\) has \(\phi_p=U\). The plate lies in charge-free insulator, so the flux leaving it equals its charge \(Q\). Summing over plate nodes cancels every link between two of them, since \(U-U=0\), and leaves

\[
G=\sum_{p\in P}\sum_{j\notin P}c_{pj}(U-\phi_j)-Q=0 .
\]

This is Gauss's law on the faces around the plate. A larger contour gives the same charge at convergence if the region between is charge-free.

## The bordered Newton step

Let \(\delta\) be the change of the free potentials and \(\Delta\) that of \(U\). Linearizing both equations gives

\[
A\delta+b\Delta=-F,\qquad b^{T}\delta+d\Delta=-G,
\]

\[
A=K+D,\quad D_{ii}=\frac{v_i n_i}{V_T},\quad
b_i=-\sum_{p\in P}c_{ip},\quad d=\sum_{p\in P}\sum_{j\notin P}c_{pj}.
\]

\(K\) collects the links of the free nodes. The same \(b\) appears twice because each plate link enters both balances with the same coefficient.

Call the complete matrix \(J\). For a trial vector \(w\) that takes one common value on the plate and zero on the contacts,

\[
w^TJw=\sum_{\text{links}}c_{ij}(w_i-w_j)^2+\sum_i\frac{v_i n_i}{V_T}w_i^2 .
\]

This can vanish only if \(w\) is constant across the connected mesh, and the contacts make that constant zero. Hence \(J\) is symmetric and positive definite. It is the second derivative of

\[
\Omega=\tfrac12\sum_{\text{links}}c_{ij}(\phi_i-\phi_j)^2+\sum_i\left[v_iV_Tn(\phi_i)-q_i\phi_i\right]-QU,
\]

whose first derivatives are \(F\) and \(G\). With a contact present, the quadratic part outgrows the linear terms, so \(\Omega\) has a minimum. Strict convexity makes it unique: one charge gives one plate potential.

To eliminate the border, factor \(A\) once and solve

\[
Ay=F,\qquad Az=b .
\]

The first linearized equation then gives \(\delta=-y-z\Delta\). Substitution into the second yields

\[
-b^Ty-b^Tz\,\Delta+d\Delta=-G,
\]

\[
s=d-b^Tz,\qquad \Delta=\frac{b^Ty-G}{s},\qquad \delta=-y-z\Delta .
\]

The divisor is safe: inserting \(w=(-z,1)\) in the quadratic form gives \(z^TAz-2b^Tz+d=s\), so \(s>0\). In a test on a small mesh, this step agreed with a dense solution, whose Jacobian came from differentiating the residual numerically, to within \(5\times10^{-16}\) times the largest component of the step.

For \(m\) floating plates, \(b\) becomes a matrix \(B\) with \(m\) columns and \(d\) a matrix \(D_P\) of plate links. The same substitution leaves the \(m\times m\) matrix \(S=D_P-B^TA^{-1}B\), at the cost of \(m\) extra solves per factorization.

## What the two by-products mean

Suppose \(F=0\) is maintained while \(U\) changes. Then \(A\,d\phi+b\,dU=0\), so \(d\phi/dU=-z\). Differentiating the plate flux gives

\[
\frac{dQ}{dU}=d+b^T\frac{d\phi}{dU}=d-b^Tz=s .
\]

At convergence \(s\) is the differential capacitance of the plate, with the contacts held at fixed voltage and the electrons free to respond.

The response \(-z\) lies between 0 and 1. To see this, first suppose \(Aw\ge0\) but \(w\) has a negative minimum at node \(i\). Every term of

\[
(Aw)_i=\sum_{j\,\text{free}}c_{ij}(w_i-w_j)+\Big(\sum_{j\,\text{not free}}c_{ij}+D_{ii}\Big)w_i
\]

is then zero or negative, so all must vanish. The neighbours share the minimum, and so on until a node linked to a contact or the plate gives a strictly negative term, a contradiction. Thus \(A^{-1}\) has no negative entries. Since \(-b\ge0\), \(-z\ge0\). Since \(A\mathbf 1\ge-b\), where \(\mathbf 1\) is the vector of ones, \(-z\le\mathbf 1\). The same argument, with the plate treated as one node, shows that \(J^{-1}\) has no negative entries.

The number \(d\) must not be mistaken for the capacitance. It is what the plate would have if the adjacent nodes were held fixed. In the example \(d=13.6\) and \(s=1.04\) e/(V nm).

## Starting and stopping the iteration

Write \(x=(\phi,U)\), \(R=(F,G)\), and let \(t\) be the full Newton step, \(Jt=-R\). All terms of \(R\) are linear except the electron density, so after the step

\[
F_i^{+}=v_i n_i\left(e^{t_i/V_T}-1-t_i/V_T\right)\ge0,\qquad G^{+}=0 .
\]

The second equality carries a warning. The charge constraint is met after one undamped step, whether or not the potential has converged. A correct plate charge is therefore no stopping criterion; \(F\) or the size of the step must be examined.

The first relation shows that after one full step the residual is non-negative, so later steps \(-J^{-1}R\) can only lower the potentials. They do not pass the solution \(x^*\): convexity gives \(0=R(x^*)\ge R(x)+J(x)(x^*-x)\), and multiplication by \(J^{-1}\ge0\) gives \(x^*\le x+t\). The sequence falls, is bounded below, and so converges. Its steps tend to zero while \(J\) stays bounded, so \(R\) tends to zero too.

A good start for \(Q\le0\) is the constant potential of the neutral channel, provided no contact lies above it and no positive fixed charge exists beyond the channel donors. Electrons then balance or exceed the fixed charge in every box, links to lower contacts add positive terms, and \(G=-Q\ge0\). Even the first step is downward, and no damping is needed.

For \(Q>0\), the first step may overshoot upward. Where the electron term dominates both \(F_i\) and \(A_{ii}\), the return step is about \(-v_in_i/(v_in_i/V_T)=-V_T\). Returning from a 10 V overshoot at 300 K would take nearly 400 steps. Such an overshoot can arise when a depleted solution is reused for a larger charge. From a converged state, an increase \(\Delta Q\) gives \(F=0\), \(G=-\Delta Q\), and hence a first step \(-z_i\Delta Q/s\) at node \(i\). Where the channel is depleted, few electrons oppose this step, and it can reach volts. Small stages limit it, but each needs its own Newton solution. In this diode the neutral-channel potential is the better start for a charge of +10 e/nm or more (21 steps, against 55 from the converged neutral plate at +10 e/nm), though not for a small increase such as +2 e/nm (21 steps against 7): its electrons enter \(D_{ii}\) at full strength and screen the plate, so any first rise in the semiconductor is small.

The final approach can also be bounded. Let downward steps have sizes \(u_iV_T\), with largest value \(uV_T\). At the new point \(D_{ii}^{+}=v_in_ie^{-u_i}/V_T\), so

\[
F_i^{+}=v_in_i(e^{-u_i}-1+u_i)=V_TD_{ii}^{+}g(u_i),\quad g(u)=1+(u-1)e^u .
\]

Because \(g'(u)=ue^u\ge0\), each \(g(u_i)\le g(u)\). Because \(J^+\mathbf 1\) is at least the vector of \(D_{ii}^+\) (with zero for the plate), the next largest step obeys

\[
\max_i|t_i^{+}|\le V_T\,g(u),\qquad g(u)=\tfrac12u^2+\tfrac13u^3+\cdots .
\]

Since \(g(u)-u=(u-1)(e^u-1)\), contraction is guaranteed once the largest step is below \(V_T\). That is a natural threshold for judging the iteration. In the example, a step of 4.97 mV at \(V_T=25.85\) mV has \(u=0.192\), which bounds the next step by 0.54 mV; it was 0.115 mV.

## How the potential depends on the charge

In a linear dielectric \(s\) is a constant \(C\), and \(U=U_0+Q/C\). With mobile electrons \(U(Q)\) is increasing and concave. To show this, write the equations as \(H(x)=Q\,e_U\), where \(e_U\) selects the plate row. \(H\) is convex, so a weighted mean \(\bar x\) of two solutions satisfies \(H(\bar x)\le\bar Q\,e_U=H(x(\bar Q))\), with \(\bar Q\) the same mean of the charges. The difference of the two sides is an averaged Jacobian times \(x(\bar Q)-\bar x\). That average has the same signs as \(J\), hence a non-negative inverse, and \(\bar x\le x(\bar Q)\). This is concavity.

So \(dU/dQ=1/s\) does not increase with \(Q\). For negative charge,

\[
\frac{|Q|}{s(0)}\le U(0)-U(Q)\le\frac{|Q|}{s(Q)} .
\]

Two capacitances thus bracket the shift without an assumption of linearity.

## A GaN diode at 100 V

The model is a lateral GaN Schottky diode at 300 K. Its n-channel is 200 nm thick with \(2\times10^{17}\) donors per cm³, above an undoped buffer and under silicon dioxide. The anode ends at 500 nm and the cathode starts at 3500 nm. The plate spans 700 to 1700 nm, and its underside is 200 nm above the GaN. The charge is −10 e/nm, or 0.16 μC/cm² in magnitude when divided by the plate length. Geometry, doping and bias are held fixed in this comparison:

| Plate | \(U\) (V) | Peak field (MV/cm) | Depletion edge (nm) |
|---|---:|---:|---:|
| None | – | 1.50 | 1600 |
| Neutral | 76.2 | 1.64 | 1750 |
| Charged | 67.0 | 1.53 | 1950 |

The field is the lateral one at half the channel depth. The edge is the first node there with electron density above half the doping, on a 50 nm grid.

The capacitance is 1.131 e/(V nm) for the neutral plate and 1.045 for the charged one. The bracket is therefore \(10/1.131=8.84\) V to \(10/1.045=9.57\) V, and the computed drop is 9.22 V. Fixed-potential solutions 5 mV either side of the charged result also gave 1.045 e/(V nm).

Negative charge lowers the potential everywhere, because \(J^{-1}\ge0\). The electron density falls with it, so the depletion edge cannot move back towards the anode. That argument does not fix the peak field. Here the neutral plate raises the peak by 9% over no plate, and the negative charge removes most of the rise. Floating a plate is thus no guarantee of a lower field.

On coarse, main and fine meshes the charged plate is at 65.9, 67.0 and 67.3 V, and the peak field is 1.57, 1.53 and 1.54 MV/cm. The changes in \(U\) shrink roughly as expected for an error proportional to the mesh spacing. This points to a limit near 68 V, so the main-mesh value is about 1 V low. The same holds for the neutral plate, near 77 V. On a mesh graded towards the edges, the interpolated depletion edges lie at about 1570, 1710 and 1880 nm, 30 to 70 nm short of the tabulated nodes. The 9% rise, the two capacitances and the drop barely change.

## What elimination saves

On the coarse mesh, the bordered method needed 19 factorizations. An outer root search for \(U\), with every inner solution started afresh from the neutral-channel potential, needed 141 and found the same potential. Warm starts were not compared.

Elimination does not save arithmetic over factoring the sparse bordered matrix directly. On the main mesh, factoring \(A\) took 1.08 million operations and the extra solve 0.12 million, or 11% of the factorization. Direct factorization of the whole matrix took 1.07 million. The reasons to eliminate are that an existing solver for \(A\) can be used unchanged, and that \(s\) and \(z\) come with the step. If \(A\) is solved iteratively, there is no factorization to reuse and the second solve is a real expense.

## How far the model reaches a real diode

The donor sheet density, \(4\times10^{12}\) cm⁻², is below the rough \(10^{13}\) cm⁻² of many AlGaN/GaN channels. Of four changes tried one at a time on the coarse mesh at fixed plate charge, negative interface charge of \(10^{12}\) e/cm² matters most: it lowers \(U\) by 7.7 V and the peak field by 0.22 MV/cm. Buffer acceptors of \(10^{16}\) cm⁻³ lower \(U\) by 3.7 V. A vertical GaN permittivity of 10.4 instead of 9.5 lowers it by 0.5 V, and operation at 450 K by 0.04 V. The model also ends the GaN 800 nm below its surface and the oxide 600 nm above the plate, at edges without flux. On the main mesh, moving the lower edge to 2.9 μm raises \(U\) by 1.3 V, and moving the upper edge to 3.1 μm raises it by 1.6 V. Enlarging the cell on all four sides, with both contacts extended by 1.65 μm, lowers \(U\) by 4.6 V and the peak field to 1.45 MV/cm, and raises \(s\) to 1.13 e/(V nm). The tabulated values belong to the stated cell only.

The assumption that breaks is the flat quasi-Fermi level. The mid-channel peak is half of a rough 3 MV/cm breakdown field, but the vertical field in the first cell under the sharp anode edge is 4.2 MV/cm, above that limit, and it grows as the mesh is refined. A crude tunnelling estimate, a triangular barrier of image-lowered height with free-electron supply, gives about \(5\times10^6\) A/cm² there; integration through the image-rounded barrier gives \(1\) to \(6\times10^5\) A/cm², depending on the mass assumed for the supply. Applied to the whole anode, which overstates the current on this mesh, the crude figure implies, for a mobility of roughly 500 cm²/(V s), a quasi-Fermi drop of the order of 100 V in the neutral channel, comparable with the bias. The channel could not carry such a current, because the electron velocity saturates, so the figure is only a warning. Summing the rounded-barrier current over the anode with the local field gives a drop of about 1 V or less on the main mesh and tens of volts when the edge is resolved to 2 nm, so the result depends on the sharpness of the edge. A drop of 1 V along the channel would move \(U\) by about half a volt. The table therefore describes an ideal electrostatic model. The 67 V can be taken as an estimate for a real diode only if the anode-edge field is low enough, through rounding or field relief, to keep that drop to a volt or so.

Charge retention is not assured either. With a 3.0 eV barrier and a tunnelling mass of 0.4 free-electron masses, a uniform field of 4.0 MV/cm on one plate face in ideal oxide would change the plate charge by 1% in ten years, by the zero-temperature triangular-barrier formula; at 300 K and with image rounding of the barrier the figure is 3.7 to 3.9 MV/cm. The largest plate-edge field on the main mesh is 2.1 MV/cm, at the anode-side corner, where it draws electrons towards the plate; at the cathode-side corner, where electrons can leave the plate, it is 2.0 MV/cm. This is no safe margin: at a sharp corner the value grows as the mesh is refined, to nearly 4 MV/cm with 4 nm cells. The 68 V between the anode edge and the nearest plate corner, 283 nm apart, already average 2.4 MV/cm. The oxide field is stronger still at the anode edge, and electrons emitted there can reach the plate. Retention can be judged only for rounded edges with a resolved field, and trap-assisted leakage would have to be added.

## Choosing and checking the setting

- Use fixed charge when leakage is negligible over the time simulated, and fixed potential when a wire or a leakage path sets the voltage.
- Enter the total charge per unit depth. If a mirror plane cuts the plate, enter half.
- Read \(U\) as an electrostatic potential. The plate's work function shifts its Fermi level by a constant but does not alter the solution at fixed \(Q\).
- If the plate touches an insulator with fixed charge, subtract the charge in the plate boxes, \(\sum_{p\in P}q_p\), from \(G\); \(d\) is unchanged. A plate touching the semiconductor can exchange electrons with it, so its charge cannot be assumed fixed.
- Keep at least one potential reference. Without contacts or mobile charge, \(J\) is singular.
- If the mesh produces negative links, the proofs of monotone descent and of the step bound no longer apply.
- If current equations are solved at the same time, the border row \(r^T\) and column \(b\) may differ. The elimination still works with \(s=d-r^TA^{-1}b\) when \(A\) is invertible and \(s\ne0\), but symmetry and positivity are no longer assured.

The numerical check give the remaining inputs and results.

## Computed results

```
Bias 100 V; anode barrier 0.9 eV; 300 K
Donors 2.0e+17 cm^-3; channel 200 nm
Diode length 4000 nm; anode ends 500 nm
Cathode starts 3500 nm
Plate x (700.0, 1700.0) nm; height (200.0, 400.0) nm
GaN, oxide relative permittivity: 9.5, 3.9
Thermal voltage 25.852 mV; Nc 2.244e+18 cm^-3
Neutral-channel potential 99.9375 V
Plate charge -10.0 e/nm = -0.1602 uC/cm2
Main mesh: 81 x 33 nodes
Free potentials 2546; plate nodes 105
Nonzero border couplings: 52
Dense versus eliminated step, relative error: 4.7e-16
Lowest bordered eigenvalue, small mesh: 8.310e-03 e/(V nm)
neutral: U = 76.2136 V; s = 1.13097 e/(V nm)
charged: U = 66.9921 V; s = 1.04450 e/(V nm)
Self-link d = 13.57824 e/(V nm)
Drop in U 9.2215 V; bounds 8.8419, 9.5740 V
Finite-difference dQ/dU: 1.04450 e/(V nm)
Charge from larger contour: -10.00000000 e/nm
Newton steps: neutral 21, charged 21
Last five step sizes (V): 2.35e-02 4.97e-03 1.15e-04 5.47e-08 6.92e-13
Small mesh U: border 65.874466, block 65.874469 V
Small mesh U: outer search 65.874466 V
Factorizations: border 19, outer 141
Outer search used 8 cold nonlinear solves
Factor A: 1.080e+06 operations; extra solve: 1.174e+05
Extra solve / factor A: 10.87 percent
Direct bordered factor: 1.071e+06 operations
no plate: peak channel field 1.5005 MV/cm at 575 nm
no plate: depletion edge 1600 nm
neutral: peak channel field 1.6372 MV/cm at 575 nm
neutral: depletion edge 1750 nm
charged: peak channel field 1.5330 MV/cm at 575 nm
charged: depletion edge 1950 nm
coarse mesh: U 65.874 V; s 1.0672 e/(V nm); peak 1.569 MV/cm
main mesh: U 66.992 V; s 1.0445 e/(V nm); peak 1.533 MV/cm
fine mesh: U 67.343 V; s 1.0436 e/(V nm); peak 1.542 MV/cm
450 K: dU -0.039 V; dpeak -0.0007 MV/cm
vertical GaN permittivity 10.4: dU -0.468 V; dpeak +0.0197 MV/cm
buffer acceptors 1e16 cm^-3: dU -3.739 V; dpeak -0.1189 MV/cm
interface charge -1e12 e/cm^2: dU -7.650 V; dpeak -0.2242 MV/cm
Degeneracy shift: 0.814 mV
Channel peak / rough 3 MV/cm limit: 0.511
Anode-edge field, mesh-limited: 4.176 MV/cm
Plate-edge oxide field, mesh-limited: 2.074 MV/cm
log10 time for 1% plate-charge loss: 31.5 (seconds)
Oxide field for 1% loss in 10 years: 3.96 MV/cm
Anode image lowering 0.252 eV; log10 J 6.66 (A/cm2)
Estimated quasi-Fermi drop: 1.10e+02 V
```
